## Why do the transport and quantum lifetimes of a 2D electron gas differ?

**Question.** A two-dimensional electron gas has a quantum lifetime $\tau_q$ and a transport lifetime $\tau_t$. How does the ratio $\tau_t/\tau_q$ follow from the scattering potential? When does it become $(2k_Fd)^2$ for charges a distance $d$ away? And what is it for a Si MOSFET whose scatterers are charges at the oxide interface?

---

## Answer

The two lifetimes count the same collisions with different weights. $1/\tau_q$ counts every collision equally, while $1/\tau_t$ weights each one by $1-\cos\theta$, where $\theta$ is the angle between the wavevectors before and after.

### Premises and conventions

- The temperature is zero. The band is parabolic and isotropic with mass $m$, except in the graphene example.
- The total spin and valley degeneracy is $g$. Scattering conserves spin and valley.
- The scatterers are static, singly charged, and placed independently and uniformly in the plane with density $n_i$.
- Scattering is treated by the golden rule, with $E_F\tau_q/\hbar\gg1$.
- Units are SI, $e>0$, and $U(q)=\int U(\mathbf r)e^{-i\mathbf q\cdot\mathbf r}\,d^2r$ is the screened potential energy of one scatterer.

Counting states in the Fermi circle gives the electron density $n=gk_F^2/4\pi$. With $k^2=2mE/\hbar^2$, the density of states is

$$D=\frac{gm}{2\pi\hbar^2}.$$

### 1. Two rates from one scattering probability

Let $W_{\mathbf k\mathbf k'}$ be the golden-rule rate from $\mathbf k$ to $\mathbf k'$. The total rate of leaving $\mathbf k$ defines the quantum lifetime:

$$\frac1{\tau_q}=\sum_{\mathbf k'}W_{\mathbf k\mathbf k'}.$$

For transport, apply a weak uniform force $\mathbf F$. Elastic scattering has $W_{\mathbf k\mathbf k'}=W_{\mathbf k'\mathbf k}$, so the Pauli factors cancel. The linearised steady-state Boltzmann equation is

$$\mathbf F\cdot\mathbf v_{\mathbf k}\frac{\partial f_0}{\partial E}=-\sum_{\mathbf k'}W_{\mathbf k\mathbf k'}(\delta f_{\mathbf k}-\delta f_{\mathbf k'}).$$

Try $\delta f_{\mathbf k}=-\tau_t(\partial f_0/\partial E)\,\mathbf F\cdot\mathbf v_{\mathbf k}$. Energy is conserved, so $\tau_t$ and $\partial f_0/\partial E$ are the same for $\mathbf k$ and $\mathbf k'$, and

$$\mathbf F\cdot\mathbf v_{\mathbf k}=\tau_t\sum_{\mathbf k'}W_{\mathbf k\mathbf k'}\,\mathbf F\cdot(\mathbf v_{\mathbf k}-\mathbf v_{\mathbf k'}).$$

Here $W$ is even in $\theta$. The part of $\mathbf v_{\mathbf k'}$ perpendicular to $\mathbf v_{\mathbf k}$ is odd in $\theta$ and sums to zero. The parallel part is $\mathbf v_{\mathbf k}\cos\theta$. The trial form therefore solves the equation if

$$\frac1{\tau_t}=\sum_{\mathbf k'}W_{\mathbf k\mathbf k'}(1-\cos\theta).$$

Dividing the two rates gives

$$\boxed{\frac{\tau_t}{\tau_q}=\frac{1}{1-\langle\cos\theta\rangle}}$$

where the average is weighted by $W$. Forward scattering raises the ratio above 1. If $\langle\cos\theta\rangle<0$, the ratio is below 1. Since $\langle\cos\theta\rangle\ge-1$, it cannot fall below $1/2$.

### 2. Three simple angular laws

On the Fermi circle, the sums become integrals over $\theta$ of an angular weight $P(\theta)$.

**Isotropic scattering.** A short-range potential with constant $U(q)$ in a parabolic band has constant $P$. Then $\langle\cos\theta\rangle=0$ and $\tau_t/\tau_q=1$.

**Graphene.** Take delta scatterers that act equally on both sublattices and do not mix valleys. The spinors $(1,e^{i\varphi})/\sqrt2$ have squared overlap $\cos^2(\theta/2)=(1+\cos\theta)/2$. Hence

$$\frac{\tau_t}{\tau_q}=\frac{\int_{-\pi}^{\pi}(1+\cos\theta)\,d\theta}{\int_{-\pi}^{\pi}(1-\cos^2\theta)\,d\theta}=\frac{2\pi}{\pi}=2.$$

The Boltzmann argument carries over because the velocity is parallel to $\mathbf k$ and has constant magnitude on the Fermi circle.

**Mostly backward scattering.** In a parabolic band, a model potential $U(q)\propto q$ gives $P\propto\sin^2(\theta/2)$, because $q=2k_F|\sin(\theta/2)|$. The ratio is then $2/3$.

### 3. The golden rule for random charges

For $N_i$ scatterers in area $A$, the matrix element is $U(q)A^{-1}\sum_je^{-i\mathbf q\cdot\mathbf R_j}$. For $\mathbf q\ne0$ the cross terms of its square average to zero, which leaves $N_i|U(q)|^2/A^2$. With $n_i=N_i/A$,

$$\frac1{\tau_q}=\frac{2\pi n_i}{\hbar}\int\frac{d^2k'}{(2\pi)^2}|U(q)|^2\delta(E_{k'}-E_F)=\frac{mn_i}{2\pi\hbar^3}\int_{-\pi}^{\pi}|U(q)|^2d\theta.$$

The transport rate has the extra factor $1-\cos\theta$ in the integrand.

### 4. Screened potential of an interface charge

Let the oxide fill $z<0$ and the semiconductor fill $z>0$, with relative permittivities $\varepsilon_o$ and $\varepsilon_s$. The scatterers lie at $z=0$. The electrons form a sheet of zero thickness at $z=d$. The model contains no gate electrode.

For in-plane wavevector $q$, the potential is $(b+c)e^{qz}$ in the oxide and $be^{qz}+ce^{-qz}$ for $0<z<d$. Beyond the sheet it is $\phi_d e^{-q(z-d)}$, with $\phi_d=be^{qd}+ce^{-qd}$. Let the sheet charges at $z=0$ and $z=d$ have amplitudes $\sigma_0$ and $\sigma_1$. The jumps of the displacement field give

$$2\varepsilon_s\varepsilon_0q\,b\,e^{qd}=\sigma_1,\qquad(\varepsilon_s+\varepsilon_o)qc=\frac{\sigma_0}{\varepsilon_0}+(\varepsilon_s-\varepsilon_o)qb.$$

With $r=(\varepsilon_s-\varepsilon_o)/(\varepsilon_s+\varepsilon_o)$, eliminating $b$ and $c$ yields

$$\phi_d=\frac{\sigma_0e^{-qd}}{\varepsilon_0(\varepsilon_s+\varepsilon_o)q}+\frac{\sigma_1(1+re^{-2qd})}{2\varepsilon_s\varepsilon_0q}.$$

The electrons respond linearly to the total electrostatic potential (random-phase approximation). For a parabolic 2D band at zero temperature, the static Lindhard response equals $D$ for $q\le2k_F$, which covers every elastic collision here. Thus $\sigma_1=-e^2D\phi_d$. Define

$$q_s=\frac{e^2D}{2\varepsilon_s\varepsilon_0}.$$

Solving for $\phi_d$ with $|\sigma_0|=e$, and using $|U|=e|\phi_d|$, gives

$$|U(q)|=\frac{w(q)}{D},\qquad w(q)=\frac{(1+r)e^{-qd}}{q/q_s+1+re^{-2qd}}.$$

Insert this into the golden-rule result and use the symmetry in $\theta$:

$$\frac1{\tau_q}=\frac{4\pi\hbar n_i}{g^2m}J_0,\qquad\frac1{\tau_t}=\frac{4\pi\hbar n_i}{g^2m}J_1,$$

$$J_0=\int_0^\pi w^2d\theta,\qquad J_1=\int_0^\pi w^2(1-\cos\theta)\,d\theta.$$

So $\tau_t/\tau_q=J_0/J_1$, and the scatterer density cancels.

### 5. The remote-charge limit

Now let $k_Fd\to\infty$ and $q_sd\to\infty$ at fixed $r$. Put $a=2k_Fd$ and $\theta=t/a$. At fixed $t$,

$$qd=a\sin\frac{t}{2a}\to\frac t2,\qquad\frac q{q_s}=\frac{qd}{q_sd}\to0,\qquad a^2(1-\cos\theta)\to\frac{t^2}{2}.$$

On the integration range $\sin(\theta/2)\ge\theta/\pi$, so $e^{-2qd}\le e^{-2t/\pi}$. The denominator of $w$ is at least $1-|r|>0$, and $a^2(1-\cos\theta)\le t^2/2$. These bounds are integrable, so dominated convergence lets the limits pass inside the integrals:

$$aJ_0\to(1+r)^2\int_0^\infty\frac{e^{-t}\,dt}{(1+re^{-t})^2}=1+r,$$

$$a^3J_1\to(1+r)^2\int_0^\infty\frac{t^2}{2}\frac{e^{-t}\,dt}{(1+re^{-t})^2}=(1+r)^2S(r).$$

The first integral follows from $u=e^{-t}$. For the second, expand the fraction as $\sum_{k\ge1}k(-r)^{k-1}e^{-kt}$ and use $\int_0^\infty(t^2/2)e^{-kt}dt=1/k^3$. This gives

$$S(r)=\sum_{k=1}^{\infty}\frac{(-r)^{k-1}}{k^2}.$$

The leading behaviour is therefore

$$\frac1{\tau_q}\simeq(1+r)\frac{2\pi\hbar n_i}{g^2mk_Fd},\qquad\frac{\tau_t}{\tau_q}\simeq\frac{(2k_Fd)^2}{(1+r)S(r)}.$$

For equal permittivities, $r=0$ and $S=1$. With spin degeneracy alone, $g=2$, this becomes

$$\boxed{\frac1{\tau_q}\simeq\frac{\pi\hbar n_i}{2mk_Fd},\qquad\frac{\tau_t}{\tau_q}\simeq(2k_Fd)^2}$$

The ratio formula at $r=0$ holds for any $g$ at given $k_F$. The square has a direct origin: the factor $e^{-2qd}$ restricts $\theta$ to the order of $1/(2k_Fd)$, and the transport weight is $\theta^2/2$ at small angles.

### 6. Numerical illustration: a Si MOSFET channel

Take an electron density of 10¹² cm$^{-2}$ and an interface-charge density of 10¹¹ cm$^{-2}$. For silicon, $\varepsilon_s=$ 11.7 (300 K, compiled value, Ioffe Institute), which the zero-temperature model adopts unchanged. The remaining parameters are assumed: $g=$ 4, $m=$ 0.2 free-electron masses, $\varepsilon_o=$ 4 and $d=$ 3 nm.

The formulas then give:

| Quantity | Value |
|---|---|
| $k_F$ | 0.177 nm$^{-1}$ |
| $q_s$ | 1.29 nm$^{-1}$ |
| $r$ | 0.490 |
| $2k_Fd$ | 1.06 |
| $J_0$ | 1.23 |
| $J_1$ | 0.715 |
| $\tau_q$ | 1.78 ps |
| $\tau_t$ | 3.08 ps |

The condition $E_F\tau_q/\hbar\gg1$ is met, since $E_F\tau_q/\hbar=$ 16.2. The mean cosine is $\langle\cos\theta\rangle=$ 0.420, and the lifetime ratio is

$\tau_t/\tau_q=J_0/J_1=$ **1.72**.

The remote-charge formula does not apply here, because $2k_Fd$ is not large. Inserting the same parameters into it, including the factor $(1+r)S(r)$, would give 0.845. That value lies below 1 and would wrongly suggest that backward scattering dominates. The full integrals give a ratio above 1: in this model channel, the interface charges scatter electrons mainly forward, but not through small angles alone.